# Hartree-Fock orbitals near the nucleus: where direct and exchange terms enter: a program that tests the result

```python
"""Series of radial Hartree-Fock orbitals at a point nucleus (atomic units).
Result under test: P = A r^(l+1) (1 + a1 r + a2 r^2 + a3 r^3 + ...),
  a1 = -Z/(l+1), free of electron repulsion;
  (2l+3) a2 = Z^2/(l+1) + V0 - eps - sum(chi);
  3(l+2) a3 = -Z a2 + (V0-eps) a1 + Z sum(chi/(lj+1)).
V0: direct potential at r=0; eps: orbital energy; chi: leading exchange
constant from each occupied orbital j with lj <= l.
Exchange with orbital j starts as r^(l+1+2 max(0,lj-l)) in the equation.
The orbitals come from a Galerkin solution that does not impose a1.
"""
from math import comb, factorial
import numpy as np
from scipy.linalg import eigh
from scipy.special import (eval_genlaguerre, eval_legendre, gammaln,
                           gamma, gammainc, gammaincc)
from scipy.constants import physical_constants
from sympy.physics.wigner import wigner_3j
from pyscf import gto

Z = 10
NBAS, ALPHA = 60, 6.0
RMAX, PANELS, NODES = 35.0, 32, 20
SHELLS = [("1s", 0, 0), ("2s", 0, 1), ("2p", 1, 0)]

# Composite Gauss-Legendre grid and its cumulative integration matrix
x, wx = np.polynomial.legendre.leggauss(NODES)
cumulative = np.zeros((NODES, NODES))
for n in range(NODES):
    lower = eval_legendre(n - 1, x) if n > 0 else -np.ones(NODES)
    primitive = eval_legendre(n + 1, x) - lower
    cumulative += 0.5 * np.outer(primitive, wx * eval_legendre(n, x))
edges = RMAX * np.linspace(0, 1, PANELS + 1) ** 2
half = np.diff(edges) / 2
r = (edges[:-1, None] + half[:, None] * (x + 1)).ravel()
w = (half[:, None] * wx).ravel()
inner = np.zeros((r.size, r.size))
for p in range(PANELS):
    rows = slice(p * NODES, (p + 1) * NODES)
    inner[rows, :p * NODES] = w[:p * NODES]
    inner[rows, rows] = half[p] * cumulative
outer = w[None, :] - inner
# green[k] @ f gives the multipole potential Y^k/r of the radial density f
green = {k: inner * r[None, :] ** k / r[:, None] ** (k + 1)
         + outer * r[:, None] ** k / r[None, :] ** (k + 1) for k in range(3)}


def norms(l):
    m = np.arange(NBAS)
    return np.exp(0.5 * (gammaln(m + 1) - gammaln(m + 2 * l + 3)
                         + (2 * l + 3) * np.log(2 * ALPHA)))


def basis(l, radius):
    """Orthonormal Laguerre functions and their first derivatives."""
    m = np.arange(NBAS)
    s = np.asarray(radius, dtype=float)[:, None]
    envelope = norms(l) * s ** (l + 1) * np.exp(-ALPHA * s)
    phi = envelope * eval_genlaguerre(m, 2 * l + 2, 2 * ALPHA * s)
    lowered = eval_genlaguerre(np.maximum(m - 1, 0), 2 * l + 3,
                               2 * ALPHA * s) * (m > 0)
    dphi = phi * ((l + 1) / s - ALPHA) - 2 * ALPHA * envelope * lowered
    return phi, dphi


def origin_series(c, l):
    """Amplitude A and [1, a1, a2, a3], by Taylor expansion of the basis."""
    beta, scale = 2 * l + 2, norms(l)
    poly = [sum(c[m] * scale[m] * comb(m + beta, beta + i)
                for m in range(NBAS)) * (-2 * ALPHA) ** i / factorial(i)
            for i in range(4)]
    expo = [(-ALPHA) ** i / factorial(i) for i in range(4)]
    t = np.convolve(poly, expo)[:4]
    return t[0], t / t[0]


def exchange_weight(l, k, lj):
    return (2 * lj + 1) * float(wigner_3j(l, k, lj, 0, 0, 0) ** 2)


phi, kinetic, core = {}, {}, {}
for l in (0, 1):
    phi[l], dphi = basis(l, r)
    overlap = phi[l].T @ (w[:, None] * phi[l])
    assert np.max(np.abs(overlap - np.eye(NBAS))) < 1e-9
    kinetic[l] = 0.5 * dphi.T @ (w[:, None] * dphi) + 0.5 * l * (l + 1) * (
        phi[l].T @ ((w / r ** 2)[:, None] * phi[l]))
    core[l] = kinetic[l] - Z * phi[l].T @ ((w / r)[:, None] * phi[l])
weights = {(l, k, lj): exchange_weight(l, k, lj)
           for l in (0, 1) for lj in (0, 1)
           for k in range(abs(l - lj), l + lj + 1, 2)}


def direct_potential(orbitals):
    return green[0] @ sum(2 * (2 * o["l"] + 1) * o["P"] ** 2
                          for o in orbitals)


def solve(direct, exchange):
    """Self-consistent orbitals with scaled direct and exchange terms."""
    fock = {l: core[l].copy() for l in core}
    previous = np.full(len(SHELLS), np.inf)
    for _ in range(200):
        solution = {l: eigh(fock[l]) for l in fock}
        orbitals = []
        for name, l, i in SHELLS:
            c = solution[l][1][:, i]
            c = c * np.sign(origin_series(c, l)[0])
            amplitude, a = origin_series(c, l)
            orbitals.append(dict(name=name, l=l, c=c, P=phi[l] @ c, a=a,
                                 A=amplitude, eps=solution[l][0][i]))
        energies = np.array([o["eps"] for o in orbitals])
        if np.max(np.abs(energies - previous)) < 1e-9:
            return orbitals
        previous = energies
        potential = direct_potential(orbitals) if direct else 0 * r
        for l in fock:
            new = core[l] + direct * phi[l].T @ (
                (w * potential)[:, None] * phi[l])
            if exchange:
                for o in orbitals:
                    pair = o["P"][:, None] * phi[l]
                    for k in range(abs(l - o["l"]), l + o["l"] + 1, 2):
                        kmat = (w[:, None] * pair).T @ (green[k] @ pair)
                        new -= (exchange * weights[l, k, o["l"]]
                                * 0.5 * (kmat + kmat.T))
            fock[l] = 0.3 * fock[l] + 0.7 * new
    raise AssertionError("self-consistency not reached")


def predicted(o, orbitals, direct, exchange):
    """Coefficients from integrals and the orbital energy."""
    l = o["l"]
    v0 = direct * sum(2 * (2 * j["l"] + 1) * np.sum(w * j["P"] ** 2 / r)
                      for j in orbitals)
    chi = {}
    for j in orbitals:
        if j["l"] <= l:
            k = l - j["l"]
            integral = np.sum(w * o["P"] * j["P"] / r ** (k + 1))
            chi[j["name"]] = (exchange * weights[l, k, j["l"]]
                              * j["A"] / o["A"] * integral, j["l"])
    total = sum(v[0] for v in chi.values())
    a1 = -Z / (l + 1)
    a2 = (Z ** 2 / (l + 1) + v0 - o["eps"] - total) / (2 * l + 3)
    slope = Z * sum(v[0] / (v[1] + 1) for v in chi.values())
    a3 = (-Z * a2 + (v0 - o["eps"]) * a1 + slope) / (3 * (l + 2))
    a3_shift = (-Z * a2 + (v0 - o["eps"] - total) * a1) / (3 * (l + 2))
    return dict(a1=a1, a2=a2, a3=a3, a3_shift=a3_shift, v0=v0, chi=total)


def gaussian_energy():
    """Independent closed-shell energy in the s and p part of cc-pV5Z."""
    shells = [b for b in gto.basis.load("cc-pv5z", "Ne") if b[0] < 2]
    mol = gto.M(atom="Ne 0 0 0", basis={"Ne": shells}, verbose=0)
    s = mol.intor("int1e_ovlp")
    h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    eri = mol.intor("int2e")
    f = h.copy()
    for _ in range(80):
        c = eigh(f, s)[1][:, :5]
        d = 2 * c @ c.T
        g = (np.einsum("pqrs,rs->pq", eri, d)
             - 0.5 * np.einsum("prqs,rs->pq", eri, d))
        energy = 0.5 * np.sum(d * (2 * h + g))
        f = 0.5 * f + 0.5 * (h + g)
    return energy


# Leading power of each exchange multipole, measured near the origin with
# test orbitals r^(l+1) exp(-r); the two radial integrals are exact.
def exchange_source(l, lj, k, s):
    q = l + lj + 2
    inside = gamma(k + q + 1) * gammainc(k + q + 1, 2 * s) / 2 ** (k + q + 1)
    outside = gamma(q - k) * gammaincc(q - k, 2 * s) / 2 ** (q - k)
    return ((inside / s ** (k + 1) + outside * s ** k)
            * s ** (lj + 1) * np.exp(-s))


measured_power = {}
for l in range(4):
    for lj in range(4):
        powers = [np.log2(exchange_source(l, lj, k, 2e-4)
                          / exchange_source(l, lj, k, 1e-4))
                  for k in range(abs(l - lj), l + lj + 1, 2)]
        measured_power[l, lj] = min(powers)
        assert abs(min(powers) - (l + 1 + 2 * max(0, lj - l))) < 1e-3

# Neon, the bare nucleus, and a model with stronger exchange
runs = {}
for label, d, e in [("Hartree-Fock", 1, 1), ("bare nucleus", 0, 0),
                    ("exchange x 1.2", 1, 1.2)]:
    orbitals = solve(d, e)
    runs[label] = [(o, predicted(o, orbitals, d, e)) for o in orbitals]
    for o, f in runs[label]:
        # tolerances follow the loss of digits in differentiating the basis
        assert abs(o["a"][1] / f["a1"] - 1) < 1e-5
        assert abs(o["a"][2] / f["a2"] - 1) < 1e-4
        assert abs(o["a"][3] / f["a3"] - 1) < 2e-3

neon = runs["Hartree-Fock"]
occupied = [o for o, f in neon]
for i, (o, f) in enumerate(neon):
    # removing either repulsion term from a2 must spoil the agreement
    assert abs(f["v0"]) / (2 * o["l"] + 3) > 0.1
    assert abs(f["chi"]) / (2 * o["l"] + 3) > 0.1
    assert abs(o["a"][2] - runs["exchange x 1.2"][i][0]["a"][2]) > 0.01
p_orbital, p_formula = neon[2]
assert abs(p_formula["a3_shift"] - p_orbital["a"][3]) > 0.1

total_energy = sum((2 * o["l"] + 1) * (o["eps"] + o["c"] @ core[o["l"]]
                                      @ o["c"]) for o in occupied)
kinetic_energy = sum(2 * (2 * o["l"] + 1) * o["c"] @ kinetic[o["l"]]
                     @ o["c"] for o in occupied)
virial = -(total_energy - kinetic_energy) / kinetic_energy
gaussian = gaussian_energy()
assert abs(virial - 2) < 1e-6
assert 0 < gaussian - total_energy < 1e-3

# The direct potential departs from its central value quadratically
v_near = direct_potential(occupied)[0]
curvature = (neon[0][1]["v0"] - v_near) / r[0] ** 2
curvature_formula = sum(o["A"] ** 2 for o in occupied if o["l"] == 0) / 3
assert abs(curvature / curvature_formula - 1) < 5e-3

hartree_ev = physical_constants["Hartree energy in eV"][0]
print(f"neon, nuclear charge Z = {Z}")
print(f"total energy, radial basis: {total_energy:.6f} hartree"
      f" = {total_energy * hartree_ev:.3f} eV")
print(f"total energy, Gaussian basis: {gaussian:.6f} hartree")
print(f"virial ratio -V/T: {virial:.8f}")
print(f"direct potential at nucleus V0: {neon[0][1]['v0']:.5f} hartree")
print(f"(V0-V)/r^2 near nucleus: {curvature:.1f} hartree/bohr^2")
print(f"  sum of A_s^2/3: {curvature_formula:.1f} hartree/bohr^2")
for o, f in neon:
    l, a, q = o["l"], o["a"], 2 * o["l"] + 3
    print(f"{o['name']}: eps = {o['eps']:.6f} hartree,"
          f" A = {o['A']:.4f} bohr^-{l + 1.5:.1f}")
    print(f"  a1 orbital {a[1]:.5f}, formula {f['a1']:.5f} bohr^-1")
    print(f"  a2 orbital {a[2]:.4f}, formula {f['a2']:.4f} bohr^-2")
    print(f"  a2 parts (bohr^-2): nucleus {Z**2 / (l + 1) / q:.4f},"
          f" direct {f['v0'] / q:.4f}")
    print(f"    energy {-o['eps'] / q:.4f}, exchange {-f['chi'] / q:.4f}")
    print(f"  a3 orbital {a[3]:.3f}, formula {f['a3']:.3f} bohr^-3")
print(f"2p a3 if exchange were constant: {p_formula['a3_shift']:.3f} bohr^-3")
for label in ("bare nucleus", "exchange x 1.2"):
    for o, f in runs[label]:
        print(f"{label}, {o['name']}: a1 = {o['a'][1]:.5f} bohr^-1,"
              f" a2 = {o['a'][2]:.4f} bohr^-2")
radius = 0.02
print(f"P/(A r^(l+1)) at r = {radius} bohr; errors of 2, 3, 4 terms:")
for o in occupied:
    exact = (basis(o["l"], [radius])[0] @ o["c"])[0]
    exact /= o["A"] * radius ** (o["l"] + 1)
    partial = np.cumsum(o["a"] * radius ** np.arange(4))
    errors = partial[1:] - exact
    assert abs(errors[0]) > abs(errors[1]) > abs(errors[2])
    print(f"  {o['name']}: {exact:.6f};"
          f" {errors[0]:.2e}, {errors[1]:.2e}, {errors[2]:.2e}")
print("measured leading power of r in exchange source (l from lj):")
for l, lj in [(0, 0), (0, 1), (0, 2), (1, 0), (1, 1), (1, 2), (2, 0)]:
    print(f"  l={l}, lj={lj}: {measured_power[l, lj]:.3f}")
print("done: every assertion held")
```

Output:

```
neon, nuclear charge Z = 10
total energy, radial basis: -128.547098 hartree = -3497.945 eV
total energy, Gaussian basis: -128.546770 hartree
virial ratio -V/T: 2.00000000
direct potential at nucleus V0: 31.11332 hartree
(V0-V)/r^2 near nucleus: 1296.8 hartree/bohr^2
  sum of A_s^2/3: 1298.4 hartree/bohr^2
1s: eps = -32.772443 hartree, A = 60.7578 bohr^-1.5
  a1 orbital -10.00000, formula -10.00000 bohr^-1
  a2 orbital 51.3126, formula 51.3127 bohr^-2
  a2 parts (bohr^-2): nucleus 33.3333, direct 10.3711
    energy 10.9241, exchange -3.3159
  a3 orbital -175.416, formula -175.418 bohr^-3
2s: eps = -1.930391 hartree, A = 14.2680 bohr^-1.5
  a1 orbital -10.00000, formula -10.00000 bohr^-1
  a2 orbital 41.8106, formula 41.8107 bohr^-2
  a2 parts (bohr^-2): nucleus 33.3333, direct 10.3711
    energy 0.6435, exchange -2.5372
  a3 orbital -112.070, formula -112.071 bohr^-3
2p: eps = -0.850410 hartree, A = 27.8507 bohr^-2.5
  a1 orbital -5.00000, formula -5.00000 bohr^-1
  a2 orbital 14.9187, formula 14.9188 bohr^-2
  a2 parts (bohr^-2): nucleus 10.0000, direct 6.2227
    energy 0.1701, exchange -1.4740
  a3 orbital -26.938, formula -26.943 bohr^-3
2p a3 if exchange were constant: -30.240 bohr^-3
bare nucleus, 1s: a1 = -10.00000 bohr^-1, a2 = 50.0000 bohr^-2
bare nucleus, 2s: a1 = -10.00000 bohr^-1, a2 = 37.5000 bohr^-2
bare nucleus, 2p: a1 = -5.00000 bohr^-1, a2 = 12.5000 bohr^-2
exchange x 1.2, 1s: a1 = -10.00000 bohr^-1, a2 = 51.0799 bohr^-2
exchange x 1.2, 2s: a1 = -10.00000 bohr^-1, a2 = 41.4869 bohr^-2
exchange x 1.2, 2p: a1 = -5.00000 bohr^-1, a2 = 14.7212 bohr^-2
P/(A r^(l+1)) at r = 0.02 bohr; errors of 2, 3, 4 terms:
  1s: 0.819183; -1.92e-02, 1.34e-03, -6.16e-05
  2s: 0.815853; -1.59e-02, 8.71e-04, -2.52e-05
  2p: 0.905748; -5.75e-03, 2.19e-04, 3.82e-06
measured leading power of r in exchange source (l from lj):
  l=0, lj=0: 1.000
  l=0, lj=1: 3.000
  l=0, lj=2: 5.000
  l=1, lj=0: 2.000
  l=1, lj=1: 2.000
  l=1, lj=2: 4.000
  l=2, lj=0: 3.000
done: every assertion held
```
